# The inverse-fourth attraction between a molecule and an insulating monolayer: a program that tests the result

```python
"""
Result under test: a molecule at height z above a sheet of n sites per area,
each attracting it with -C6/r^6, has an energy that approaches
U(z) = -pi*n*C6/(2*z^4) as z grows beyond the site spacing
(additive, nonretarded, insulating sheet).
Symbols: alpha = static polarizability, omega = oscillator frequency,
C6 = pair coefficient, a = square-lattice spacing, n = 1/a^2,
d = spacing of stacked layers, sigma = zero crossing of the 12-6 pair energy.
Hartree atomic units throughout; conversions only on printing.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import kv

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = constants.physical_constants["Bohr radius"][0] * 1e10
LIGHT_SPEED = 1.0 / constants.fine_structure

alpha_mol, omega_mol = 30.0, 0.4
alpha_site, omega_site = 4.0, 0.6
a, d, sigma = 5.0, 12.0, 6.0
n = 1.0 / a**2


def london_c6(alpha_b):
    return (1.5 * alpha_mol * alpha_b * omega_mol * omega_site
            / (omega_mol + omega_site))


c6 = london_c6(alpha_site)


def sheet_law(z):
    return -np.pi * n * c6 / (2 * z**4)


def zero_point_energy(positions, alphas, omegas):
    """Half the sum of normal frequencies of dipole-coupled oscillators."""
    count = len(positions)
    diff = positions[:, None, :] - positions[None, :, :]
    dist = np.sqrt((diff**2).sum(axis=2))
    np.fill_diagonal(dist, np.inf)
    tensor = (3 * diff[:, :, :, None] * diff[:, :, None, :]
              / dist[:, :, None, None]**5
              - np.eye(3)[None, None] / dist[:, :, None, None]**3)
    weight = omegas * np.sqrt(alphas)
    matrix = -weight[:, None, None, None] * weight[None, :, None, None] * tensor
    matrix = matrix.transpose(0, 2, 1, 3).reshape(3 * count, 3 * count)
    matrix[np.diag_indices(3 * count)] += np.repeat(omegas**2, 3)
    squared = np.linalg.eigvalsh(matrix)
    assert squared[0] > 0, "coupled oscillators must be stable"
    return 0.5 * np.sqrt(squared).sum()


def coupled_interaction(sites, height, alpha_b):
    """Interaction of the molecule above the origin with all coupled sites."""
    count = len(sites)
    alphas = np.full(count, alpha_b)
    omegas = np.full(count, omega_site)
    everything = np.vstack([sites, [[0.0, 0.0, height]]])
    total = zero_point_energy(everything, np.append(alphas, alpha_mol),
                              np.append(omegas, omega_mol))
    return total - zero_point_energy(sites, alphas, omegas) - 1.5 * omega_mol


# Pair coefficient: exact coupled pair against the perturbative formula.
pair_distance = 30.0
pair_exact = coupled_interaction(np.zeros((1, 3)), pair_distance, alpha_site)
c6_exact = -pair_exact * pair_distance**6
assert abs(c6_exact / c6 - 1) < 1e-5


# Sheet integral and finite disc, by quadrature of the pair energy.
def plane_integral(z, power, radius):
    """Integral of r^(-power) over a disc centred below the molecule."""
    return quad(lambda rho: 2 * np.pi * rho * (rho**2 + z**2)**(-power / 2),
                0, radius, epsabs=0, epsrel=1e-9, limit=200)[0]


for z in (3.0, 6.0, 20.0):
    numeric = -n * c6 * plane_integral(z, 6, 100 * z)
    assert abs(numeric / sheet_law(z) - 1) < 1e-6
disc_fraction = {}
for ratio in (1.0, 3.0):
    part = -n * c6 * plane_integral(sigma, 6, ratio * sigma)
    disc_fraction[ratio] = part / sheet_law(sigma)
    assert abs(disc_fraction[ratio] - (1 - (1 + ratio**2)**-2)) < 1e-7

# Explicit sum over discrete sites.
index = np.arange(-400, 401) * a


def site_sum(z, x=0.0, y=0.0):
    squared = (index[:, None] - x)**2 + (index[None, :] - y)**2 + z**2
    return -c6 * (squared**-3).sum()


def reciprocal_sum(z, x, y):
    """Uniform term times one plus the sum over reciprocal vectors."""
    factor = 1.0
    for i in range(-6, 7):
        for j in range(-6, 7):
            if i or j:
                gx, gy = 2 * np.pi * i / a, 2 * np.pi * j / a
                gz = np.hypot(gx, gy) * z
                factor += 0.5 * gz**2 * kv(2, gz) * np.cos(gx * x + gy * y)
    return sheet_law(z) * factor


for z in (4.0, 6.0, 8.0):
    for x, y in ((0.0, 0.0), (a / 2, a / 2), (1.0, 0.7)):
        assert abs(site_sum(z, x, y) / reciprocal_sum(z, x, y) - 1) < 1e-7


def local_exponent(z, step=1e-3):
    upper, lower = site_sum(z * np.exp(step)), site_sum(z * np.exp(-step))
    return -np.log(upper / lower) / (2 * step)


exponents = {z: local_exponent(z) for z in (1.0, 3.0, 6.0, 12.0, 24.0)}
assert exponents[1.0] > 5.9
assert abs(exponents[24.0] - 4) < 1e-4

# Stacked layers: every layer is integrated numerically, then summed.


def stack_energy(z, layers=2000):
    total = 0.0
    for j in range(layers):
        height = z + j * d
        total += plane_integral(height, 6, 100 * height)
    return -n * c6 * total


stack_ratio = stack_energy(d / 2) / sheet_law(d / 2)
assert abs(stack_ratio - np.pi**4 / 96) < 1e-6
z_far = 50 * d
stack_far = stack_energy(z_far)
thick_far = -np.pi * n * c6 / (6 * d * (z_far - d / 2)**3)
assert abs(stack_far / thick_far - 1) < 1e-3


# Physisorption well from the integrated 12-6 pair energy.
def well_energy(z):
    return n * c6 * (sigma**6 * plane_integral(z, 12, 100 * z)
                     - plane_integral(z, 6, 100 * z))


well = minimize_scalar(well_energy, bounds=(4.0, 10.0), method="bounded",
                       options={"xatol": 1e-7})
assert abs(well.x - sigma) < 1e-3
depth_formula = 3 * np.pi * n * c6 / (10 * sigma**4)
assert abs(-well.fun / depth_formula - 1) < 1e-6

# Additivity: all coupled oscillators against the pair sum on one flake.
side = np.arange(-8, 9) * a
grid_x, grid_y = np.meshgrid(side, side)
flake = np.column_stack([grid_x.ravel(), grid_y.ravel(),
                         np.zeros(grid_x.size)])
inverse_sixth = (((flake**2).sum(axis=1) + sigma**2)**-3).sum()
deviation = {}
for alpha_b in (alpha_site, alpha_site / 10, alpha_site / 100):
    coupled = coupled_interaction(flake, sigma, alpha_b)
    deviation[alpha_b] = coupled / (-london_c6(alpha_b) * inverse_sixth) - 1
assert abs(deviation[alpha_site / 100]) < 2e-3

print(f"molecule polarizability = {alpha_mol:.1f} bohr^3")
print(f"molecule frequency = {omega_mol:.2f} hartree")
print(f"site polarizability = {alpha_site:.1f} bohr^3")
print(f"site frequency = {omega_site:.2f} hartree")
print(f"site spacing a = {a:.1f} bohr")
print(f"site density n = {n:.4f} bohr^-2")
print(f"layer spacing d = {d:.1f} bohr")
print(f"pair length sigma = {sigma:.1f} bohr")
print(f"retardation length c/omega_site = {LIGHT_SPEED/omega_site:.0f} bohr")
print(f"C6 from formula = {c6:.4f} hartree bohr^6")
print(f"C6 from exact coupled pair = {c6_exact:.4f} hartree bohr^6")
print(f"pi n C6 / 2 = {np.pi*n*c6/2:.4f} hartree bohr^4")
for z in (6.0, 8.0, 12.0, 24.0):
    print(f"z = {z:.0f} bohr: law {sheet_law(z):.5e}, "
          f"sum above site {site_sum(z):.5e} hartree")
for z, value in exponents.items():
    print(f"local exponent above site, z = {z:.0f} bohr: {value:.4f}")
top = site_sum(sigma) / sheet_law(sigma) - 1
hollow = site_sum(sigma, a / 2, a / 2) / sheet_law(sigma) - 1
print(f"sum minus law, above site, z = sigma: {100*top:+.2f} percent")
print(f"sum minus law, above hollow, z = sigma: {100*hollow:+.2f} percent")
for ratio, value in disc_fraction.items():
    print(f"fraction from disc R = {ratio:.0f} z: {value:.4f}")
print(f"stack / monolayer attraction at z = d/2: {stack_ratio:.5f}")
print(f"monolayer share of stack at z = d/2: {100/stack_ratio:.2f} percent")
print(f"far height for stack test = {z_far:.0f} bohr")
print(f"stack energy there, layer sum = {stack_far:.5e} hartree")
print(f"stack energy there, cube law = {thick_far:.5e} hartree")
print(f"attraction at sigma = {sheet_law(sigma)*HARTREE_EV*1e3:.2f} meV")
print(f"well position = {well.x:.3f} bohr")
print(f"well position = {well.x*BOHR_ANGSTROM:.3f} angstrom")
print(f"well depth = {-well.fun:.5e} hartree")
print(f"well depth = {-well.fun*HARTREE_EV*1e3:.2f} meV")
print(f"flake for many-body test = {len(side)} x {len(side)} sites")
for alpha_b, value in deviation.items():
    print(f"many-body minus pair sum, site polarizability {alpha_b:.2f} "
          f"bohr^3: {100*value:+.4f} percent")
print("checks complete")
```

Printed output:

```
molecule polarizability = 30.0 bohr^3
molecule frequency = 0.40 hartree
site polarizability = 4.0 bohr^3
site frequency = 0.60 hartree
site spacing a = 5.0 bohr
site density n = 0.0400 bohr^-2
layer spacing d = 12.0 bohr
pair length sigma = 6.0 bohr
retardation length c/omega_site = 228 bohr
C6 from formula = 43.2000 hartree bohr^6
C6 from exact coupled pair = 43.2000 hartree bohr^6
pi n C6 / 2 = 2.7143 hartree bohr^4
z = 6 bohr: law -2.09440e-03, sum above site -2.17252e-03 hartree
z = 8 bohr: law -6.62680e-04, sum above site -6.65470e-04 hartree
z = 12 bohr: law -1.30900e-04, sum above site -1.30906e-04 hartree
z = 24 bohr: law -8.18123e-06, sum above site -8.18123e-06 hartree
local exponent above site, z = 1 bohr: 5.9985
local exponent above site, z = 3 bohr: 5.6040
local exponent above site, z = 6 bohr: 4.2327
local exponent above site, z = 12 bohr: 4.0006
local exponent above site, z = 24 bohr: 4.0000
sum minus law, above site, z = sigma: +3.73 percent
sum minus law, above hollow, z = sigma: -3.24 percent
fraction from disc R = 1 z: 0.7500
fraction from disc R = 3 z: 0.9900
stack / monolayer attraction at z = d/2: 1.01468
monolayer share of stack at z = d/2: 98.55 percent
far height for stack test = 600 bohr
stack energy there, layer sum = -3.59672e-10 hartree
stack energy there, cube law = -3.59751e-10 hartree
attraction at sigma = -56.99 meV
well position = 6.000 bohr
well position = 3.175 angstrom
well depth = 1.25664e-03 hartree
well depth = 34.19 meV
flake for many-body test = 17 x 17 sites
many-body minus pair sum, site polarizability 4.00 bohr^3: -3.7091 percent
many-body minus pair sum, site polarizability 0.40 bohr^3: -0.4128 percent
many-body minus pair sum, site polarizability 0.04 bohr^3: -0.0417 percent
checks complete
```
